# Interstitial Supersaturation in Local Equilibrium with a Defect Cluster: a program that tests the result

```python
"""
Result under test: a cluster of n interstitials in local equilibrium with dilute
free interstitials sustains the supersaturation
    S = C_I / C_I* = < exp(f_n / kT) >,   f_n = F_n - F_(n-1),
which becomes exp(f / kT) when f_n hardly varies over the size fluctuations.
F_n : formation free energy of the cluster, built from perfect-crystal atoms
C_I*: interstitial concentration in equilibrium with a free surface
x*  : Boltzmann weight of one interstitial site;  M : number of sites in a cell
Lengths are in nm and energies in eV unless a name says otherwise;
F_test, F_small and F_rod are in units of kT.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize
from scipy.special import gammaln, logsumexp

k_eV = const.k / const.e


def log_binomial(sites, count):
    return gammaln(sites + 1) - gammaln(count + 1) - gammaln(sites - count + 1)


def closed_cell(F_over_kT, sites, x_star):
    """Enumerate all divisions of a fixed number of interstitials."""
    total = len(F_over_kT) - 1
    n = np.arange(total + 1)
    free = total - n
    logw = -F_over_kT + log_binomial(sites, free) + free * np.log(x_star)
    p = np.exp(logw - logsumexp(logw))
    return p, np.sum(p * free), np.sum(p * n)


# --- Surface equilibrium: unrestricted number of interstitials ---
M_test, x_test = 1.0e6, 1.4e-5
count = np.arange(300)
logw = log_binomial(M_test, count) + count * np.log(x_test)
p_open = np.exp(logw - logsumexp(logw))
m_star = np.sum(p_open * count)
assert abs(m_star / (M_test * x_test) - 1) < 1e-4

# --- Closed cell with a cluster whose marginal energy falls with size ---
sizes = np.arange(401)
F_test = 1.0 * sizes + 10.0 * np.sqrt(sizes)
p, m_mean, n_mean = closed_cell(F_test, M_test, x_test)
S_count = m_mean / m_star
S_average = np.sum(p[1:] * np.exp(np.diff(F_test)))
S_sharp = np.exp(np.interp(n_mean, sizes[1:], np.diff(F_test)))
assert abs(S_count / S_average - 1) < 2e-4   # finite dilution, about m/M
assert abs(S_count / S_sharp - 1) < 1e-3     # finite size fluctuations

# --- Population of small clusters: minimise the ideal-solution free energy ---
F_small = np.array([3.0, 4.0, 4.5])          # sizes 1, 2, 3 in units of kT
total_content = 0.2                          # interstitials per site, model only


def solution_free_energy(log_c):
    c2, c3 = np.exp(log_c)
    c1 = total_content - 2 * c2 - 3 * c3
    if c1 <= 0:
        return 1e3
    c = np.array([c1, c2, c3])
    return np.sum(c * (F_small + np.log(c) - 1))


best = minimize(solution_free_energy, np.log([0.01, 0.01]), method="Nelder-Mead",
                options={"xatol": 1e-10, "fatol": 1e-16, "maxiter": 4000})
c2, c3 = np.exp(best.x)
S_pop = (total_content - 2 * c2 - 3 * c3) / np.exp(-F_small[0])
S_pop_simple = np.exp(F_small[2] - F_small[1])
assert abs(S_pop / (c3 / c2 * S_pop_simple) - 1) < 1e-5
assert abs(S_pop / S_pop_simple - 1) > 0.1   # the simple law fails here

# --- Worked example: rod defects in silicon, illustrative parameters ---
T_C = 800.0
kT = k_eV * (T_C + 273.15)
dE_rod = 0.65
n_rod = 400
areal_density_cm2 = 1e11
N_A = areal_density_cm2 * 1e-14
depth = 100.0
C_star_cm3 = 1e12
a_Si = const.physical_constants["lattice parameter of silicon"][0] * 1e9
atom_density = 8 / a_Si**3
S_rod = np.exp(dE_rod / kT)
cell_volume = depth / N_A
cell_sites = atom_density * cell_volume
x_star = C_star_cm3 * 1e-21 / atom_density
F_rod = np.arange(n_rod + 1) * dE_rod / kT
_, free_rod, n_rod_mean = closed_cell(F_rod, cell_sites, x_star)
S_rod_count = free_rod / (cell_sites * x_star)
assert abs(S_rod_count / S_rod - 1) < 1e-5

# --- Faulted loop on a {111} plane ---
gamma_mJ_m2 = 70.0
gamma = gamma_mJ_m2 * 1e-3 / const.e * 1e-18
tension = 20.0
R_loop = 10.0
plane_density = atom_density * a_Si / np.sqrt(3)
v1 = a_Si / 2 * np.array([1, -1, 0])
v2 = a_Si / 2 * np.array([0, 1, -1])
assert abs(plane_density * np.linalg.norm(np.cross(v1, v2)) / 2 - 1) < 1e-12


def loop_energy(n):
    R = np.sqrt(n / (np.pi * plane_density))
    return np.pi * R**2 * gamma + 2 * np.pi * R * tension


n_loop = np.pi * R_loop**2 * plane_density
fault_part = gamma / plane_density
line_part = tension / (R_loop * plane_density)
f_loop = fault_part + line_part
f_difference = loop_energy(n_loop + 0.5) - loop_energy(n_loop - 0.5)
assert abs(f_difference / f_loop - 1) < 1e-6
S_loop = np.exp(f_loop / kT)
trial = np.arange(1, 10001)
critical = trial[np.argmax(loop_energy(trial) - trial * f_loop)]
assert abs(critical - n_loop) <= 1           # stationary size is a maximum
moved = 500
ripening = (loop_energy(n_loop + moved) + loop_energy(n_loop - moved)
            - 2 * loop_energy(n_loop))
assert ripening < 0

# --- Neglected effects ---
energy_error = 0.05
error_factor = np.exp(energy_error / kT)
mode_energy, softening = 0.05, 0.9


def oscillator_F(quantum):
    return kT * np.log(2 * np.sinh(quantum / (2 * kT)))


dF_vib = 3 * (oscillator_F(softening * mode_energy) - oscillator_F(mode_energy))
vib_factor = np.exp(dF_vib / kT)
dS_over_k = -3 * np.log(softening)           # classical entropy gain
assert abs(vib_factor / np.exp(-dS_over_k) - 1) < 0.02  # quantum correction
site_fraction = S_rod * x_star

# Surface loss: mean field against an explicit array of sources and images
r_capture = 4.0
q = 4 * np.pi * r_capture * N_A * depth
ratio_mean_field = q / (1 + q)
spacing = 1 / np.sqrt(N_A)
index = np.arange(-300, 301)
gx, gy = np.meshgrid(index, index)
rho = spacing * np.hypot(gx, gy).ravel()
cutoff = 300 * spacing
rho = rho[(rho > 0) & (rho <= cutoff)]
others = np.sum(1 / rho - 1 / np.sqrt(rho**2 + 4 * depth**2))
others += 2 * np.pi * N_A * (np.sqrt(cutoff**2 + 4 * depth**2) - cutoff)
at_cluster = 1 / r_capture - 1 / (2 * depth) + others
ratio_array = 4 * np.pi * N_A * depth / at_cluster
shortfall_ratio = (1 - ratio_array) / (1 - ratio_mean_field)
assert 0.4 < shortfall_ratio < 1.0           # mean field gives the size only
S_deep = 1 + ratio_array * (S_rod - 1)

# --- Output ---
print("MODEL CELL (energies in kT)")
print(f"mean cluster size: {n_mean:.2f} atoms; mean free count: {m_mean:.2f}")
print(f"S by counting: {S_count:.5f}")
print(f"S as average of exp(f/kT): {S_average:.5f}")
print(f"S from f at mean size: {S_sharp:.5f}")
print("SMALL-CLUSTER POPULATION (F1, F2, F3 = 3, 4, 4.5 kT)")
print(f"total interstitials per site: {total_content:.2f}")
print(f"S by minimisation: {S_pop:.5f}; C3/C2: {c3/c2:.5f}")
print(f"exp((F3-F2)/kT) alone: {S_pop_simple:.5f}")
print("ROD DEFECT IN SILICON")
print(f"temperature: {T_C:.0f} C; kT: {kT:.5f} eV")
print(f"marginal energy: {dE_rod:.2f} eV; ratio to kT: {dE_rod/kT:.4f}")
print(f"S from exponential: {S_rod:.1f}; by counting: {S_rod_count:.1f}")
print(f"atoms per defect: {n_rod}; defects: {areal_density_cm2:.1e} cm^-2")
print(f"depth: {depth:.0f} nm; cell volume: {cell_volume:.3e} nm^3")
print(f"sites per cell: {cell_sites:.4e}")
print(f"C_I*: {C_star_cm3:.1e} cm^-3; C_I: {S_rod*C_star_cm3:.3e} cm^-3")
print(f"mean free interstitials per cell: {free_rod:.4f}")
print(f"mean atoms in cluster: {n_rod_mean:.4f}")
for temperature in (700, 800, 900, 1000):
    value = np.exp(dE_rod / (k_eV * (temperature + 273.15)))
    print(f"S at {temperature} C: {value:.1f}")
print("FAULTED LOOP IN SILICON")
print(f"lattice parameter: {a_Si:.5f} nm; radius: {R_loop:.1f} nm")
print(f"fault energy: {gamma_mJ_m2:.0f} mJ/m^2 = {gamma:.4f} eV/nm^2")
print(f"line tension: {tension:.1f} eV/nm")
print(f"atoms per area: {plane_density:.3f} nm^-2; atoms: {n_loop:.0f}")
print(f"fault part of f: {fault_part:.4f} eV; line part: {line_part:.4f} eV")
print(f"marginal energy f: {f_loop:.4f} eV; S at 800 C: {S_loop:.2f}")
print(f"size at maximum of F - n*mu: {critical} atoms")
print(f"energy change, {moved} atoms moved between loops: {ripening:.3f} eV")
print("NEGLECTED EFFECTS FOR THE ROD AT 800 C")
print(f"factor in S for {energy_error:.2f} eV error: {error_factor:.3f}")
print(f"mode quantum: {mode_energy:.3f} eV; softening ratio: {softening:.2f}")
print(f"classical entropy gain: {dS_over_k:.4f} k")
print(f"factor in S, classical: {np.exp(-dS_over_k):.4f}")
print(f"factor in S, quantum: {vib_factor:.4f}")
print(f"occupied site fraction: {site_fraction:.2e}")
print(f"capture radius: {r_capture:.1f} nm; spacing: {spacing:.2f} nm")
print(f"surface-loss parameter q: {q:.3f}")
print(f"(S_deep-1)/(S_eq-1), mean field: {ratio_mean_field:.4f}")
print(f"(S_deep-1)/(S_eq-1), source array: {ratio_array:.4f}")
print(f"S_deep from source array: {S_deep:.1f}")
print("tests ok")
```

Running it gives:

```
MODEL CELL (energies in kT)
mean cluster size: 350.28 atoms; mean free count: 49.72
S by counting: 3.55145
S as average of exp(f/kT): 3.55157
S from f at mean size: 3.55141
SMALL-CLUSTER POPULATION (F1, F2, F3 = 3, 4, 4.5 kT)
total interstitials per site: 0.20
S by minimisation: 1.30048; C3/C2: 0.78878
exp((F3-F2)/kT) alone: 1.64872
ROD DEFECT IN SILICON
temperature: 800 C; kT: 0.09248 eV
marginal energy: 0.65 eV; ratio to kT: 7.0288
S from exponential: 1128.7; by counting: 1128.7
atoms per defect: 400; defects: 1.0e+11 cm^-2
depth: 100 nm; cell volume: 1.000e+05 nm^3
sites per cell: 4.9940e+06
C_I*: 1.0e+12 cm^-3; C_I: 1.129e+15 cm^-3
mean free interstitials per cell: 0.1129
mean atoms in cluster: 399.8871
S at 700 C: 2324.0
S at 800 C: 1128.7
S at 900 C: 620.0
S at 1000 C: 374.1
FAULTED LOOP IN SILICON
lattice parameter: 0.54310 nm; radius: 10.0 nm
fault energy: 70 mJ/m^2 = 0.4369 eV/nm^2
line tension: 20.0 eV/nm
atoms per area: 15.659 nm^-2; atoms: 4919
fault part of f: 0.0279 eV; line part: 0.1277 eV
marginal energy f: 0.1556 eV; S at 800 C: 5.38
size at maximum of F - n*mu: 4919 atoms
energy change, 500 atoms moved between loops: -3.256 eV
NEGLECTED EFFECTS FOR THE ROD AT 800 C
factor in S for 0.05 eV error: 1.717
mode quantum: 0.050 eV; softening ratio: 0.90
classical entropy gain: 0.3161 k
factor in S, classical: 0.7290
factor in S, quantum: 0.7240
occupied site fraction: 2.26e-08
capture radius: 4.0 nm; spacing: 31.62 nm
surface-loss parameter q: 5.027
(S_deep-1)/(S_eq-1), mean field: 0.8341
(S_deep-1)/(S_eq-1), source array: 0.9084
S_deep from source array: 1025.4
tests ok
```
